# Phase-Shift Counting of States and the Friedel Sum Rule: a program that tests the result

```python
"""Friedel sum rule for a spherical scatterer in a free-electron gas.

Result under test (Hartree atomic units, E = k^2/2):
  levels in a hard-wall sphere of radius R obey theta_l(kR) + delta_l(k) = n pi,
  with n the ordinal number of the level, bound levels included;
  the R-averaged change of the number of levels below E is delta_l/pi;
  electrons displaced at fixed Fermi level = (2/pi) sum_l (2l+1) delta_l(kF).
Symbols: depth = V0 of the square well V = -V0 for r < a (negative: barrier),
  delta_l = phase shift, continuous in k and zero at infinite k,
  theta_l = phase of the free radial wave, zero at the origin.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import cumulative_trapezoid, solve_ivp
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import brentq
from scipy.special import spherical_jn as jn, spherical_yn as yn

a = 2.0
kF = 1.0
EF = kF**2 / 2
Z = 1.0
LMAX = 6
DEEP, BARRIER = 1.5, -0.3


def match(l, k, depth):
    """Coefficients of j_l and -n_l outside for the inner solution j_l(qr)."""
    q = np.sqrt(k**2 + 2 * depth)
    f, df = jn(l, q * a), q * jn(l, q * a, True)
    c = k * a**2 * (f * k * yn(l, k * a, True) - yn(l, k * a) * df)
    s = k * a**2 * (f * k * jn(l, k * a, True) - jn(l, k * a) * df)
    return c, s


def phase_shift(l, k, depth):
    """Follow delta_l continuously from high k, where it is near zero."""
    c, s = match(l, np.linspace(40.0, k, 4000), depth)
    return np.unwrap(np.arctan2(s, c))[-1]


def free_phase(l, x):
    grid = np.linspace(0.01, x, 3000)
    return np.unwrap(np.arctan2(jn(l, grid), -yn(l, grid)))[-1]


def levels(l, depth, n_points, h, e_max):
    """Radial levels below e_max, hard wall at (n_points+1)*h."""
    r = h * np.arange(1, n_points + 1)
    diag = 1 / h**2 + l * (l + 1) / (2 * r**2) - depth * (r < a)
    off = np.full(n_points - 1, -0.5 / h**2)
    return eigvalsh_tridiagonal(diag, off, select='v',
                                select_range=(-50.0, e_max))


def friedel_sum(depth):
    return 2 / np.pi * sum((2 * l + 1) * phase_shift(l, kF, depth)
                           for l in range(LMAX + 1))


# Depth that screens the charge Z
V0 = brentq(lambda v: friedel_sum(v) - Z, 0.05, 0.6, xtol=1e-10)
delta = [phase_shift(l, kF, V0) for l in range(LMAX + 1)]
hartree_ev = physical_constants['Hartree energy in eV'][0]
print(f"Fermi wave number kF = {kF:.3f} 1/bohr, EF = {EF:.3f} hartree")
print(f"well radius a = {a:.3f} bohr, impurity charge Z = {Z:.1f}")
print(f"depth V0 for neutrality = {V0:.5f} hartree = {V0*hartree_ev:.3f} eV")
for l in range(LMAX + 1):
    print(f"l={l}: delta = {delta[l]:.6f} rad, electrons (both spins) = "
          f"{2*(2*l+1)*delta[l]/np.pi:.6f}")
print(f"Friedel sum = {friedel_sum(V0):.6f} electrons")
assert abs(2 * (2 * LMAX + 1) * delta[LMAX] / np.pi) < 1e-4

# Weak-well limit of the sum
linear = 4 * kF * a**3 / (3 * np.pi)
assert abs(friedel_sum(1e-4) / 1e-4 / linear - 1) < 2e-3
print(f"weak-well estimate at this V0 = {linear*V0:.5f} electrons")

# Phase equation, integrated outward, must give the same branch of delta_l
for l in range(3):
    def slope(r, d):
        wave = k_r = kF * r
        wave = k_r * (np.cos(d) * jn(l, k_r) - np.sin(d) * yn(l, k_r))
        return 2 * DEEP / kF * wave**2
    sol = solve_ivp(slope, (1e-3, a), [0.0], rtol=1e-9, atol=1e-13)
    assert abs(sol.y[0, -1] - phase_shift(l, kF, DEEP)) < 1e-5

# Quantization: ordinal number of each level against its total phase
h = a / 200.5                      # the step lies midway between grid points
n_points = 3007
R = (n_points + 1) * h
print(f"quantization sphere R = {R:.4f} bohr; deep well {DEEP} hartree")
worst = 0.0
for l in range(3):
    e = levels(l, DEEP, n_points, h, 0.8)
    bound = int(np.sum(e < 0))
    for i in range(bound, len(e)):
        k = np.sqrt(2 * e[i])
        total = (free_phase(l, k * R) + phase_shift(l, k, DEEP)) / np.pi
        worst = max(worst, abs(total - (i + 1)))
        if i == bound:
            print(f"l={l}: {bound} bound; first E>0 level is number {i+1}, "
                  f"k = {k:.5f} 1/bohr, phase/pi = {total:.5f}")
    threshold = phase_shift(l, 0.01, DEEP) / np.pi
    print(f"l={l}: delta/pi at k=0.01 1/bohr = {threshold:.5f}")
    assert abs(threshold - bound) < 0.02
print(f"largest |phase/pi - level number| = {worst:.1e}")
assert worst < 2e-3                # finite-difference error of the levels

# Shift of one s level in the neutral example
k_free = np.sqrt(2 * levels(0, 0.0, n_points, h, 0.8))
k_well = np.sqrt(2 * levels(0, V0, n_points, h, 0.8)[:len(k_free)].clip(0))
i = int(np.argmin(abs(k_free - kF)))
shift = k_well[i] - k_free[i]
d_level = phase_shift(0, k_well[i], V0)
print(f"s level number {i+1}: free k = {k_free[i]:.5f}, "
      f"with well k = {k_well[i]:.5f} 1/bohr")
print(f"-R*shift = {-R*shift:.5f} rad, delta_0 there = {d_level:.5f} rad")
assert abs(-R * shift - d_level) < 2e-3

# Change of the level count below EF, averaged over one period of R
h = a / 50.5
samples = round(np.pi / (kF * h))
sizes = [int(30 / h) + j for j in range(samples)]
print(f"count change below EF over {samples} radii, "
      f"R = {(sizes[0]+1)*h:.2f} to {(sizes[-1]+1)*h:.2f} bohr")
for l in range(3):
    free = np.array([len(levels(l, 0.0, n, h, EF)) for n in sizes])
    for depth in (DEEP, BARRIER):
        change = np.array([len(levels(l, depth, n, h, EF))
                           for n in sizes]) - free
        expected = phase_shift(l, kF, depth) / np.pi
        print(f"l={l}, V0={depth:+.1f} hartree: change {change.min()} to "
              f"{change.max()}, mean {change.mean():.4f}, "
              f"delta/pi {expected:.4f}")
        # a step function sampled at finitely many radii: error about 2/samples
        assert abs(change.mean() - expected) < 0.03

# Displaced electrons inside radius r, from the wavefunctions themselves
x, w = np.polynomial.legendre.leggauss(200)
k = (kF * (x + 1) / 2)[:, None]
w = w * kF / 2
r = a / 50 * np.arange(0, 1601)
r_in, r_out = r[r <= a + 1e-9], r[r > a + 1e-9]


def displaced(l, depth):
    c, s = match(l, k, depth)
    q = np.sqrt(k**2 + 2 * depth)
    inner = k * r_in * jn(l, q * r_in)
    outer = k * r_out * (c * jn(l, k * r_out) - s * yn(l, k * r_out))
    u = np.hstack([inner, outer]) / np.hypot(c, s)
    u_free = k * r * jn(l, k * r)
    density = 2 * (2 * l + 1) * 2 / np.pi * (w @ (u**2 - u_free**2))
    return cumulative_trapezoid(density, r, initial=0)


assert np.sum(levels(0, V0, 1500, h, 0.0) < 0) == 0   # no bound level here
channel = [displaced(l, V0) for l in range(LMAX + 1)]
inside = sum(channel)
for radius in (2, 4, 8, 16, 32, 60):
    print(f"displaced electrons inside r = {radius:2d} bohr: "
          f"{inside[np.argmin(abs(r-radius))]:.5f}")
window = (r > 60) & (r <= 60 + np.pi / kF)
print(f"mean over one oscillation beyond 60 bohr: {inside[window].mean():.5f}")
assert abs(inside[window].mean() - Z) < 1e-3
for l in (0, 1):
    rw, d = r[window], delta[l]
    weight = 2 * (2 * l + 1) / np.pi
    amplitude = weight * np.sin(d) / (2 * kF * rw)
    tail = -amplitude * np.sin(2 * kF * rw - l * np.pi + d)
    error = np.max(abs(channel[l][window] - weight * d - tail))
    print(f"l={l}: tail amplitude at 60 bohr = {amplitude[0]:.5f}, "
          f"largest error of tail formula = {error:.5f} electrons")
    assert error < 0.15 * amplitude[0]     # next order in 1/(kF r) is left out

# With a bound s level, continuum change plus bound electrons give 2 delta_0/pi
n_bound = int(np.sum(levels(0, DEEP, 1500, h, 0.0) < 0))
continuum = displaced(0, DEEP)[window].mean()
target = 2 * phase_shift(0, kF, DEEP) / np.pi
print(f"deep well, l=0: continuum {continuum:.4f} + bound {2*n_bound} = "
      f"{continuum+2*n_bound:.4f}; 2 delta/pi = {target:.4f} electrons")
assert n_bound == 1 and abs(continuum + 2 * n_bound - target) < 3e-3

print("success")
```

Printed output:

```
Fermi wave number kF = 1.000 1/bohr, EF = 0.500 hartree
well radius a = 2.000 bohr, impurity charge Z = 1.0
depth V0 for neutrality = 0.26381 hartree = 7.179 eV
l=0: delta = 0.571903 rad, electrons (both spins) = 0.364085
l=1: delta = 0.274874 rad, electrons (both spins) = 0.524971
l=2: delta = 0.031857 rad, electrons (both spins) = 0.101405
l=3: delta = 0.002029 rad, electrons (both spins) = 0.009040
l=4: delta = 0.000084 rad, electrons (both spins) = 0.000482
l=5: delta = 0.000002 rad, electrons (both spins) = 0.000017
l=6: delta = 0.000000 rad, electrons (both spins) = 0.000000
Friedel sum = 1.000000 electrons
weak-well estimate at this V0 = 0.89573 electrons
quantization sphere R = 30.0050 bohr; deep well 1.5 hartree
l=0: 1 bound; first E>0 level is number 2, k = 0.11140 1/bohr, phase/pi = 2.00000
l=0: delta/pi at k=0.01 1/bohr = 0.99425
l=1: 1 bound; first E>0 level is number 2, k = 0.15067 1/bohr, phase/pi = 2.00000
l=1: delta/pi at k=0.01 1/bohr = 1.00000
l=2: 0 bound; first E>0 level is number 1, k = 0.19208 1/bohr, phase/pi = 1.00000
l=2: delta/pi at k=0.01 1/bohr = 0.00000
largest |phase/pi - level number| = 8.8e-05
s level number 10: free k = 1.04702, with well k = 1.02857 1/bohr
-R*shift = 0.55358 rad, delta_0 there = 0.55358 rad
count change below EF over 79 radii, R = 30.02 to 33.11 bohr
l=0, V0=+1.5 hartree: change 0 to 1, mean 0.5316, delta/pi 0.5304
l=0, V0=-0.3 hartree: change -1 to 0, mean -0.2025, delta/pi -0.1994
l=1, V0=+1.5 hartree: change 0 to 1, mean 0.6582, delta/pi 0.6473
l=1, V0=-0.3 hartree: change -1 to 0, mean -0.0506, delta/pi -0.0584
l=2, V0=+1.5 hartree: change 0 to 1, mean 0.2532, delta/pi 0.2514
l=2, V0=-0.3 hartree: change -1 to 0, mean -0.0127, delta/pi -0.0085
displaced electrons inside r =  2 bohr: 0.72989
displaced electrons inside r =  4 bohr: 1.00986
displaced electrons inside r =  8 bohr: 0.99620
displaced electrons inside r = 16 bohr: 1.00130
displaced electrons inside r = 32 bohr: 1.00124
displaced electrons inside r = 60 bohr: 1.00026
mean over one oscillation beyond 60 bohr: 1.00000
l=0: tail amplitude at 60 bohr = 0.00287, largest error of tail formula = 0.00005 electrons
l=1: tail amplitude at 60 bohr = 0.00432, largest error of tail formula = 0.00016 electrons
deep well, l=0: continuum -0.9391 + bound 2 = 1.0609; 2 delta/pi = 1.0608 electrons
success
```
